# How deep 10 MHz surface heating penetrates into silicon: verification in Python

```python
# Result under test: a surface heat flux q0*cos(2*pi*f*t) on a thick solid of
# diffusivity D makes a temperature oscillation whose amplitude falls to 1/e
# at depth = sqrt(D/(pi*f)); for silicon (88 mm2/s) at 10 MHz about 1.7 um.
# Symbols: k conductivity, C heat capacity per volume, D = k/C, f frequency,
# q0 flux amplitude, z depth, w the 1/e^2 intensity radius of the laser spot.
# Internal units are SI; material values are rough room-temperature values.
import numpy as np
from scipy.constants import k as k_B
from scipy.linalg import cholesky_banded, cho_solve_banded
from scipy.optimize import brentq
from scipy.special import erfcx

D_si = 88e-6
f_mod = 10e6
C_si = 1.65e6
k_si = D_si * C_si
q0 = 1e7
film_thickness = 80e-9
C_film = 2.4e6
G_interface = 2e8
w_spot = 10e-6
T_room, T_warm = 300.0, 350.0
D_exponent = -1.7
sound_speed = 6400.0
lattice_constant = 0.543e-9


def depth_formula(D, f):
    return np.sqrt(D / (np.pi * f))


def simulate(D, f, with_film=False, length=12e-6, cells=600,
             periods=60, steps=200):
    """Step the heat equation in time; return z and complex amplitudes.

    The far end is held at zero. With a film, entry 0 is the metal."""
    dz = length / cells
    capacity = np.full(cells, C_si * dz)
    capacity[0] /= 2
    link = np.full(cells, D * C_si / dz)
    if with_film:
        capacity = np.r_[C_film * film_thickness, capacity]
        link = np.r_[G_interface, link]
    dt = 1 / (f * steps)
    band = np.zeros((2, len(capacity)))
    band[0] = capacity + dt / 2 * (link + np.r_[0.0, link[:-1]])
    band[1, :-1] = -dt / 2 * link[:-1]
    factor = (cholesky_banded(band, lower=True), True)
    T = np.zeros(len(capacity))
    lock_in = np.zeros(len(capacity), dtype=complex)
    for n in range(periods * steps):
        angle = 2 * np.pi * ((n + 0.5) / steps)
        rhs = capacity * T
        rhs[0] += dt / 2 * q0 * np.cos(angle)
        T_mid = cho_solve_banded(factor, rhs, check_finite=False)
        T = 2 * T_mid - T
        if n >= (periods - 1) * steps:
            lock_in += T_mid * np.exp(-1j * angle) * 2 / steps
    return np.arange(cells) * dz, lock_in


def one_over_e_depth(z, theta):
    near = z < 3e-6
    decay = -np.log(np.abs(theta[near]) / np.abs(theta[0]))
    return np.interp(1.0, decay, z[near])


# Uniform heating: depth, amplitude and phase from time stepping
delta = depth_formula(D_si, f_mod)
z, theta = simulate(D_si, f_mod)
depth_sim = one_over_e_depth(z, theta)
assert abs(depth_sim / delta - 1) < 0.005
assert 1.65e-6 < depth_sim < 1.75e-6
amp_formula = q0 * delta / (np.sqrt(2) * k_si)
amp_sim = abs(theta[0])
assert abs(amp_sim / amp_formula - 1) < 0.005
phase = np.degrees(np.unwrap(np.angle(theta)))
lag_surface = -phase[0]
lag_extra = phase[0] - np.interp(delta, z, phase)
assert abs(lag_surface - 45) < 0.3
assert abs(lag_extra - np.degrees(1)) < 0.3
ratios = [np.interp(m * delta, z, np.abs(theta)) / amp_sim for m in (1, 2, 3)]
for m, ratio in zip((1, 2, 3), ratios):
    assert abs(ratio / np.exp(-m) - 1) < 0.01

# Scaling with frequency and with diffusivity
f_other, D_other = 20e6, 30e-6
depth_f = one_over_e_depth(*simulate(D_si, f_other))
depth_D = one_over_e_depth(*simulate(D_other, f_mod))
assert abs(depth_f / depth_formula(D_si, f_other) - 1) < 0.01
assert abs(depth_D / depth_formula(D_other, f_mod) - 1) < 0.01

# Metal film: changes amplitudes, not the decay length in silicon
z, theta_film = simulate(D_si, f_mod, with_film=True)
theta_metal, theta_under = theta_film[0], theta_film[1:]
depth_film = one_over_e_depth(z, theta_under)
assert abs(depth_film / depth_sim - 1) < 0.002
omega = 2 * np.pi * f_mod
Z_si = delta / (k_si * (1 + 1j))
flux_share = abs(1 / (1 + 1j * omega * C_film * film_thickness
                      * (Z_si + 1 / G_interface)))
flux_share_sim = abs(theta_under[0]) / amp_sim
assert abs(flux_share_sim / flux_share - 1) < 0.01

# Finite laser spot: sum over radial heat waves, on the beam axis
nodes, weights = np.polynomial.legendre.leggauss(200)


def axis_response(depth, w, f):
    h = 7.5 * (nodes + 1) / w
    root = np.sqrt(h**2 + 2j * np.pi * f / D_si)
    wave = h * np.exp(-h**2 * w**2 / 8 - root * depth) / root
    return q0 * w**2 / (4 * k_si) * np.sum(weights * wave) * 7.5 / w


def spot_depth(w, f):
    top = abs(axis_response(0.0, w, f))
    return brentq(lambda d: abs(axis_response(d, w, f)) / top - np.exp(-1),
                  1e-9, 5 * w)


assert abs(spot_depth(200e-6, f_mod) / delta - 1) < 2e-3
depth_spot = spot_depth(w_spot, f_mod)
depth_steady = spot_depth(w_spot, 0.0)
assert abs(erfcx(np.sqrt(2) * depth_steady / w_spot) - np.exp(-1)) < 1e-6
rise_steady = abs(axis_response(0.0, w_spot, 0.0))
assert abs(rise_steady / (q0 * w_spot * np.sqrt(2 * np.pi) / (4 * k_si))
           - 1) < 1e-6

# Phonon free paths: three equal sine branches, scattering rate ~ frequency^2
cell_density = 4 / lattice_constant**3
q_max = (6 * np.pi**2 * cell_density) ** (1 / 3)
modes = 200000
x = (np.arange(modes) + 0.5) / modes
freq = 2 * sound_speed * q_max / np.pi * np.sin(np.pi * x / 2)
speed = sound_speed * np.cos(np.pi * x / 2)
share = k_B * (x * q_max)**2 / (2 * np.pi**2) * speed**2 / freq**2
share *= q_max / modes
rate_constant = share.sum() / k_si
free_path = speed / (rate_constant * freq**2)
long_fraction = share[free_path > delta].sum() / share.sum()
shape = 8 * np.log(2) / np.pi**2 - 1 / 3
path_edge = k_si / (3 * cell_density * k_B * sound_speed
                    * np.pi**2 / 4 * shape)
estimate = np.sqrt(path_edge / delta) * 4 / (np.pi**2 * shape)
assert abs(long_fraction / estimate - 1) < 0.05
depth_reduced = depth_formula(D_si * (1 - long_fraction), f_mod)

# Temperature of use
depth_warm = depth_formula(D_si * (T_warm / T_room)**D_exponent, f_mod)
depth_heated = depth_formula(
    D_si * ((T_room + rise_steady) / T_room)**D_exponent, f_mod)

um = 1e6
print(f"diffusivity D: {D_si*1e6:.0f} mm2/s")
print(f"frequency f: {f_mod/1e6:.0f} MHz")
print(f"heat capacity C: {C_si/1e6:.2f} J/(cm3 K)")
print(f"conductivity k = D*C: {k_si:.1f} W/(m K)")
print(f"flux amplitude q0: {q0/1e7:.1f} kW/cm2")
print(f"D/(pi f): {D_si/(np.pi*f_mod)*1e12:.3f} um2")
print(f"depth, formula: {delta*um:.3f} um")
print(f"depth, time stepping: {depth_sim*um:.3f} um")
print(f"other convention sqrt(D/f): {np.sqrt(D_si/f_mod)*um:.2f} um")
print(f"other convention sqrt(D/omega): {np.sqrt(D_si/omega)*um:.2f} um")
for m, ratio in zip((1, 2, 3), ratios):
    print(f"amplitude ratio at {m} depth(s): simulated {ratio:.4f}, "
          f"exp {np.exp(-m):.4f}")
print(f"surface amplitude, formula: {amp_formula*1e3:.1f} mK")
print(f"surface amplitude, time stepping: {amp_sim*1e3:.1f} mK")
print(f"surface lag behind flux, simulated: {lag_surface:.1f} deg")
print(f"extra lag at one depth, simulated: {lag_extra:.1f} deg")
print(f"depth at {f_other/1e6:.0f} MHz: simulated {depth_f*um:.3f}, "
      f"formula {depth_formula(D_si, f_other)*um:.3f} um")
print(f"depth at D = {D_other*1e6:.0f} mm2/s, {f_mod/1e6:.0f} MHz: simulated "
      f"{depth_D*um:.3f}, formula {depth_formula(D_other, f_mod)*um:.3f} um")
print(f"film thickness: {film_thickness*1e9:.0f} nm")
print(f"film heat capacity: {C_film/1e6:.1f} J/(cm3 K)")
print(f"interface conductance: {G_interface/1e6:.0f} MW/(m2 K)")
print(f"depth in silicon under film, simulated: {depth_film*um:.3f} um")
print(f"flux amplitude passed by film: simulated {flux_share_sim:.3f}, "
      f"formula {flux_share:.3f}")
print(f"metal temperature amplitude: {abs(theta_metal)*1e3:.1f} mK")
print(f"silicon surface amplitude under film: "
      f"{abs(theta_under[0])*1e3:.1f} mK")
print(f"spot radius w: {w_spot*um:.0f} um")
print(f"depth below spot centre: {depth_spot*um:.3f} um "
      f"({100*(depth_spot/delta-1):+.1f} % against uniform heating)")
print(f"steady heating, 1/e depth below spot: {depth_steady*um:.2f} um")
print(f"steady rise for mean peak flux q0: {rise_steady*1e3:.0f} mK")
print(f"phonon model sound speed: {sound_speed:.0f} m/s")
print(f"phonon model lattice constant: {lattice_constant*1e9:.3f} nm")
print(f"heat share of free paths above depth: {100*long_fraction:.0f} %")
print(f"depth if that share is lost from k: {depth_reduced*um:.2f} um "
      f"({100*(depth_reduced/delta-1):+.0f} %)")
print(f"exponent of D(T): {D_exponent:.1f}")
print(f"depth at {T_warm:.0f} K: {depth_warm*um:.2f} um "
      f"({100*(depth_warm/delta-1):+.0f} % against {T_room:.0f} K)")
print(f"depth change from steady laser heating: "
      f"{100*(depth_heated/delta-1):+.2f} %")
print("success")
```

Printed output:

```
diffusivity D: 88 mm2/s
frequency f: 10 MHz
heat capacity C: 1.65 J/(cm3 K)
conductivity k = D*C: 145.2 W/(m K)
flux amplitude q0: 1.0 kW/cm2
D/(pi f): 2.801 um2
depth, formula: 1.674 um
depth, time stepping: 1.674 um
other convention sqrt(D/f): 2.97 um
other convention sqrt(D/omega): 1.18 um
amplitude ratio at 1 depth(s): simulated 0.3679, exp 0.3679
amplitude ratio at 2 depth(s): simulated 0.1353, exp 0.1353
amplitude ratio at 3 depth(s): simulated 0.0498, exp 0.0498
surface amplitude, formula: 81.5 mK
surface amplitude, time stepping: 81.5 mK
surface lag behind flux, simulated: 45.0 deg
extra lag at one depth, simulated: 57.3 deg
depth at 20 MHz: simulated 1.183, formula 1.183 um
depth at D = 30 mm2/s, 10 MHz: simulated 0.977, formula 0.977 um
film thickness: 80 nm
film heat capacity: 2.4 J/(cm3 K)
interface conductance: 200 MW/(m2 K)
depth in silicon under film, simulated: 1.674 um
flux amplitude passed by film: simulated 0.928, formula 0.928
metal temperature amplitude: 113.3 mK
silicon surface amplitude under film: 75.6 mK
spot radius w: 10 um
depth below spot centre: 1.580 um (-5.6 % against uniform heating)
steady heating, 1/e depth below spot: 8.84 um
steady rise for mean peak flux q0: 432 mK
phonon model sound speed: 6400 m/s
phonon model lattice constant: 0.543 nm
heat share of free paths above depth: 27 %
depth if that share is lost from k: 1.43 um (-14 %)
exponent of D(T): -1.7
depth at 350 K: 1.47 um (-12 % against 300 K)
depth change from steady laser heating: -0.12 %
success
```
